**Gummel iteration for a gated monolayer: fixed charge against a Fermi-Dirac predictor**

The program solves −Aφ″ + C(φ−V_G) + n = 0 together with (nV′)′ = 0, where φ is the sheet potential, V the electron quasi-Fermi potential, V_G the gate overdrive, C the gate capacitance and A the lateral stiffness. It asserts that the uniform fixed-charge loop converges from several starts just below the border C_q = C and enters a two-cycle just above it, C_q being the quantum capacitance. In the device it asserts the predicted growth of a small error, the bracketing of the solution by even and odd iterates, and the monotone descent of Newton's method after its first step. The current and the mid-channel quasi-Fermi potential are compared with a separate gradual-channel integral. A finite-difference Jacobian of the complete outer pass is compared with the rate Z/√(Z²+4π²), where Z is the logarithm of the source-to-drain density ratio. This formula is an estimate for the on-state below saturation; past saturation, or in the off-state at larger drain bias, the undamped loop can diverge. For the MoS2 example, the output shows a fixed-charge growth factor of 18.1 per step, while the outer loop, a Gummel variant whose continuity step holds the density fixed, converges in 10 passes at a drain bias of 0.5 V. The usual Gummel step holds φ fixed instead and has a different rate. The computed outer rates are 0.107 and 0.236 at drain biases of 0.5 and 0.8 V, against predictions of 0.106 and 0.228.

## Numerical check

```python
"""Gummel iteration for a dual-gated monolayer, with a Fermi-Dirac predictor.

Result under test: the naive loop (density from old potential, then linear
Poisson) is unstable when quantum capacitance Cq exceeds gate capacitance C;
Poisson with density n(phi) at frozen quasi-Fermi potential V is solved by
undamped Newton; in the on-state below saturation the outer loop, whose
continuity step holds the density n fixed, contracts by about
Z/sqrt(Z^2+4 pi^2) per pass, Z = ln(n_source/n_drain).
Equations: -A phi'' + C (phi-VG) + n = 0 and (n V')' = 0, with
n = N ln(1+exp((phi-V)/VT)), N = DOS*VT.
Internal units: nm, V, elementary charge; n in nm^-2, C in e/(V nm^2).
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, spence

# Rough typical parameters of a dual-gated MoS2 transistor with HfO2
T, mass, degeneracy = 300.0, 0.5, 4
t_ox, eps_ox, t_s, eps_s = 10.0, 16.0, 0.65, 15.0
L, nodes, VG0, VD0, mobility = 500.0, 501, 1.0, 0.5, 50.0
VT = sc.k * T / sc.e
eps0 = sc.epsilon_0 / sc.e * 1e-9
DOS = degeneracy * mass * sc.m_e / (2*np.pi*sc.hbar**2) * sc.e * 1e-18
N = DOS * VT
C = 2 * eps_ox * eps0 / t_ox
A = eps0 * (eps_s*t_s + 2*eps_ox*t_ox/3)
h = L / (nodes - 1)
x = np.linspace(0, L, nodes)
UF = sc.e * 1e20       # e/(V nm^2) to uF/cm^2
CM = 100.0             # nm^-2 to 1e12 cm^-2


def density(phi, V=0.0):
    return N * np.logaddexp(0, (phi - V) / VT)


def cq(phi, V=0.0):
    return DOS * expit((phi - V) / VT)


def local_phi(VG, V=0.0):
    low = VG - density(VG, V)/C - 1e-9
    return brentq(lambda p: C*(p-VG) + density(p, V), low, VG + 1e-9,
                  xtol=1e-15)


# Sheet density from an integral over wave number
def k_integrand(k, phi):
    energy = sc.hbar**2 * (k*1e9)**2 / (2*mass*sc.m_e*sc.e)
    return degeneracy * k / (2*np.pi) * expit((phi - energy)/VT)


for p in (-0.1, 0.03, 0.15):
    direct = quad(k_integrand, 0, 4, args=(p,), epsabs=1e-13, limit=200)[0]
    assert abs(direct/density(p) - 1) < 1e-6

# Response of one oxide slab to a lateral wave, from its discretized field
cells, kt = 400, 0.2
hy = 1 / cells
band = np.zeros((3, cells-1))
band[0, 1:] = band[2, :-1] = -1/hy**2
band[1] = 2/hy**2 + kt**2
source = np.zeros(cells-1)
source[0] = 1/hy**2
psi = np.r_[1, solve_banded((1, 1), band, source), 0]
response = np.sum(np.diff(psi)**2)/hy
response += kt**2 * hy * (np.sum(psi**2) - 0.5)
assert abs(response - 1 - kt**2/3) < 1e-4

# Uniform sheet: sign of the Schwarzian and the stability border
s = sp.symbols('s', real=True)
d1, d2, d3 = [sp.diff(sp.log(1+sp.exp(s)), s, j) for j in (1, 2, 3)]
schwarzian = d3/d1 - sp.Rational(3, 2)*(d2/d1)**2
for value in (-3, 0, 2):
    sig = expit(value)
    assert abs(float(schwarzian.subs(s, value).evalf(30))
               + (1-sig**2)/2) < 1e-10
n_border = -N * np.log(1 - C/DOS)
phi_border = VT * np.log(np.expm1(n_border/N))
VG_border = phi_border + n_border/C


def naive_uniform(phi, VG, steps, omega=1.0):
    for _ in range(steps):
        phi = phi + omega*(VG - density(phi)/C - phi)
    return phi


for start in (-30.0, -0.2, 0.0, 1.0):
    stable = VG_border - 0.02
    assert abs(naive_uniform(start, stable, 2000) - local_phi(stable)) < 1e-9
    a = naive_uniform(start, VG_border + 0.02, 2000)
    b = naive_uniform(a, VG_border + 0.02, 1)
    assert abs(a-b) > 1e-3
    assert abs(naive_uniform(b, VG_border + 0.02, 1) - a) < 1e-9
phi_u = local_phi(VG0)
ratio_u = cq(phi_u) / C
cycle_a = naive_uniform(phi_u + 1e-6, VG0, 200)
cycle_b = naive_uniform(cycle_a, VG0, 1)
assert abs(cycle_a - cycle_b) > 1
omega_max = 2 / (1 + ratio_u)
assert abs(naive_uniform(phi_u+1e-4, VG0, 600, 0.97*omega_max)-phi_u) < 1e-9
assert abs(naive_uniform(phi_u+1e-4, VG0, 600, 1.03*omega_max)-phi_u) > 1e-5

# Work needed by safe damping and by Newton, from the same start phi = 0
omega_safe = 1 / (1 + DOS/C)


def count_steps(VG, method):
    phi, target = 0.0, local_phi(VG)
    for step in range(1, 5001):
        if method == 'damped':
            phi = naive_uniform(phi, VG, 1, omega_safe)
        else:
            phi -= (C*(phi-VG) + density(phi)) / (C + cq(phi))
        if abs(phi-target) < 1e-10:
            return step
    raise AssertionError('no convergence')


VG_sub = -0.2
damped_on, damped_sub = [count_steps(v, 'damped') for v in (VG0, VG_sub)]
newton_on, newton_sub = [count_steps(v, 'newton') for v in (VG0, VG_sub)]
assert damped_sub > 10 * newton_sub

# One pass of each predictor at equilibrium


def predictor_pass(phi_old, kind):
    n_old = density(phi_old)
    if kind == 'boltzmann':
        def model(p): return n_old*np.exp((p-phi_old)/VT)
    else:
        eta_old = np.log(np.expm1(n_old/N))

        def model(p): return N*np.logaddexp(0, eta_old+(p-phi_old)/VT)
    return brentq(lambda p: C*(p-VG0)+model(p), phi_old-1, phi_old+1,
                  xtol=1e-15)


boltz_formula = (density(phi_u)/VT - cq(phi_u)) / (C + density(phi_u)/VT)
boltz_measured = (predictor_pass(phi_u+1e-5, 'boltzmann') - phi_u)/1e-5
assert abs(boltz_measured/boltz_formula - 1) < 0.01
assert abs(predictor_pass(0.2, 'fermi') - phi_u) < 1e-11

# Device equations on interior nodes
a_h = A / h**2
K_band = np.zeros((3, nodes-2))
K_band[0, 1:] = K_band[2, :-1] = -a_h
K_band[1] = 2*a_h + C


def apply_K(phi):
    out = (2*a_h + C) * phi
    out[1:] -= a_h * phi[:-1]
    out[:-1] -= a_h * phi[1:]
    return out


def make_rhs(VG, ends):
    rhs = np.full(nodes-2, C*VG)
    rhs[0] += a_h * ends[0]
    rhs[-1] += a_h * ends[1]
    return rhs


def poisson_newton(V, phi, rhs, history=None):
    for _ in range(80):
        jac = K_band.copy()
        jac[1] += cq(phi, V)
        step = solve_banded((1, 1), jac, rhs-apply_K(phi)-density(phi, V))
        phi = phi + step
        if history is not None:
            history.append(phi)
        if np.max(np.abs(step)) < 1e-11:
            return phi
    raise AssertionError('Newton did not converge')


def continuity(phi, V, ends, VD):
    n = density(np.r_[ends[0], phi, ends[1]], np.r_[0, V, VD])
    resistance = np.r_[0, np.cumsum(2*h/(n[1:]+n[:-1]))]
    return VD*resistance[1:-1]/resistance[-1], VD/resistance[-1]


def gummel(VG, VD):
    ends = (local_phi(VG, 0), local_phi(VG, VD))
    rhs = make_rhs(VG, ends)
    V = VD * x[1:-1] / L
    phi = np.full(nodes-2, VG)
    updates = []
    for _ in range(100):
        phi = poisson_newton(V, phi, rhs)
        V_new, flux = continuity(phi, V, ends, VD)
        updates.append(np.max(np.abs(V_new-V)))
        V = V_new
        if updates[-1] < 1e-10:
            return poisson_newton(V, phi, rhs), V, flux, updates, ends, rhs
    raise AssertionError('Gummel did not converge')


def outer_rate(VG, VD):
    phi, V, _, _, ends, rhs = gummel(VG, VD)
    delta = 1e-5
    jac = np.empty((V.size, V.size))
    for j in range(V.size):
        side = []
        for sign in (1, -1):
            W = V.copy()
            W[j] += sign*delta
            side.append(continuity(poisson_newton(W, phi, rhs), W,
                                   ends, VD)[0])
        jac[:, j] = (side[0]-side[1])/(2*delta)
    measured = np.max(np.abs(np.linalg.eigvals(jac)))
    Z = np.log(density(ends[0], 0)/density(ends[1], VD))
    return Z, measured, Z/np.hypot(Z, 2*np.pi)


phi, V, flux, updates, ends, rhs = gummel(VG0, VD0)
n_s, n_d = density(ends[0], 0), density(ends[1], VD0)

# Newton descends monotonically after its first step, even from a wild start
history = []
wild = -0.5 + 2*np.sin(np.arange(nodes-2))
newton_solution = poisson_newton(V, wild, rhs, history)
assert np.max(np.abs(newton_solution - phi)) < 1e-10
for old, new in zip(history[:-1], history[1:]):
    assert np.all(new <= old + 1e-11) and np.all(new >= phi - 1e-10)

# Naive Poisson loop at the converged, frozen V


def naive_device(p):
    return solve_banded((1, 1), K_band, rhs - density(p, V))


K_dense = (np.diag(K_band[1]) - a_h*np.eye(nodes-2, k=1)
           - a_h*np.eye(nodes-2, k=-1))
top = nodes - 3
growth, mode = eigh(np.diag(cq(phi, V)), K_dense, subset_by_index=[top, top])
growth = growth[0]
mode = mode[:, 0] / np.max(np.abs(mode))
twice = naive_device(naive_device(phi + 1e-7*mode)) - phi
assert growth > 1
assert abs(np.max(np.abs(twice))/1e-7/growth**2 - 1) < 2e-3
mid = (nodes-2)//2
trial, deviations = phi + 1e-6, [1e-6]
for _ in range(5):
    trial = naive_device(trial)
    deviations.append(trial[mid] - phi[mid])
assert all(p*q < 0 for p, q in zip(deviations[:-1], deviations[1:]))
orbit = [solve_banded((1, 1), K_band, rhs)]
for _ in range(400):
    orbit.append(naive_device(orbit[-1]))
for k in range(0, 398, 2):
    assert np.all(orbit[k+2] <= orbit[k] + 1e-9)
    assert np.all(orbit[k+3] >= orbit[k+1] - 1e-9)
    assert np.all(orbit[k] >= phi-1e-9) and np.all(orbit[k+1] <= phi+1e-9)
assert np.max(np.abs(orbit[-1]-orbit[-3])) < 1e-6
assert np.max(np.abs(orbit[-1]-orbit[-2])) > 1

# Current and profile against the local-balance (gradual-channel) integral


def charge_integral(V_end):
    p0, p1 = local_phi(VG0, 0), local_phi(VG0, V_end)
    n0, n1 = density(p0, 0), density(p1, V_end)
    f0, f1 = -spence(1+np.exp(p0/VT)), -spence(1+np.exp((p1-V_end)/VT))
    return (n0**2-n1**2)/(2*C) + N*VT*(f0-f1)


direct = quad(lambda v: density(local_phi(VG0, v), v), 0, VD0)[0]
assert abs(direct/charge_integral(VD0) - 1) < 1e-7
to_current = mobility*1e14*sc.e*1e9     # to uA/um
current = flux * to_current
current_gradual = charge_integral(VD0)/L * to_current
assert abs(current/current_gradual - 1) < 3e-3
V_mid = brentq(lambda v: charge_integral(v)-charge_integral(VD0)/2, 0, VD0)
assert abs(V[mid] - V_mid) < 1e-3

# Outer contraction: Jacobian of the complete map against the closed form
VD_high = 0.8
rates = [(vd, *outer_rate(VG0, vd)) for vd in (VD0, VD_high)]
for _, _, measured, formula in rates:
    assert abs(measured/formula - 1) < 0.05

# Size of neglected effects; the material numbers here are rough
full_phi, full_V = np.r_[ends[0], phi, ends[1]], np.r_[0, V, VD0]
lateral = np.max(np.abs(A*np.diff(full_phi, 2)/h**2) / density(phi, V))
assert lateral < 0.01
decay = brentq(lambda q: 2*eps_ox*np.cos(q*t_ox)
               - eps_s*t_s*q*np.sin(q*t_ox), 1e-9, np.pi/(2*t_ox))
field = np.max(np.diff(full_V))/h * 1e7
v_sat, R_contact, D_it = 3e6, 500.0, 3e12
R_channel = VD0/current*1e6
k_ox, G_interface = 1.0, 1.5e7
heating = current*VD0/(L*1e-3)*1e6 * (t_ox*1e-9/k_ox + 1/G_interface)
Q_offset, Q_mass, Q_degeneracy = 0.15, 0.6, 6
Q_share = (Q_degeneracy*Q_mass/(degeneracy*mass)
           * np.logaddexp(0, (ends[0]-Q_offset)/VT)*N/n_s)
E_ox = n_s/(2*eps_ox*eps0)*10
barrier, m_tunnel = 2.0, 0.2
action = quad(lambda y: np.sqrt(2*m_tunnel*sc.m_e*sc.e
                                * max(barrier-E_ox/10*y, 0))/sc.hbar*1e-9,
              0, t_ox)[0]

print(f"Temperature {T:.0f} K; thermal voltage {VT*1e3:.3f} mV")
print(f"Mass {mass} m0; spin-valley degeneracy {degeneracy}")
print(f"Each oxide {t_ox:.0f} nm, relative permittivity {eps_ox:.0f}")
print(f"Sheet {t_s} nm, relative permittivity {eps_s:.0f}")
print(f"Channel {L:.0f} nm, grid step {h:.1f} nm")
print(f"Overdrive VG {VG0} V; drain VD {VD0} V; mobility {mobility} cm2/Vs")
print(f"Density of states {DOS*CM:.1f} x1e12 /(eV cm2)")
print(f"N = DOS*VT: {N*CM:.3f} x1e12 cm^-2")
print(f"Gate capacitance C {C*UF:.3f} uF/cm2; DOS limit {DOS*UF:.2f} uF/cm2")
print(f"DOS limit over C: {DOS/C:.2f}")
print(f"Stability border: n {n_border*CM:.4f} x1e12 cm^-2, "
      f"VG {VG_border*1e3:.2f} mV")
print(f"Uniform solution: phi {phi_u*1e3:.3f} mV, Cq {cq(phi_u)*UF:.2f} uF/cm2")
print(f"Uniform Cq/C {ratio_u:.3f}; damping limit {omega_max:.4f}")
print(f"Uniform two-cycle: {max(cycle_a, cycle_b):.3f} V and "
      f"{min(cycle_a, cycle_b):.3f} V")
print(f"Safe damping factor {omega_safe:.4f}")
print(f"Steps to 1e-10 V at VG {VG0} V: damped {damped_on}, Newton {newton_on}")
print(f"Steps to 1e-10 V at VG {VG_sub} V: damped {damped_sub}, "
      f"Newton {newton_sub}")
print(f"Boltzmann predictor error factor: measured {boltz_measured:.4f}, "
      f"formula {boltz_formula:.4f}")
print(f"Device naive growth factor per step {growth:.3f}")
print("Mid-channel naive deviations (mV): "
      + ", ".join(f"{d*1e3:.4g}" for d in deviations))
print(f"Device two-cycle at mid-channel: {orbit[-1][mid]:.3f} V and "
      f"{orbit[-2][mid]:.3f} V")
print(f"Device Newton steps from wild start: {len(history)}")
print(f"Gummel passes to 1e-10 V: {len(updates)}")
print("Gummel updates of V (V): " + ", ".join(f"{u:.2e}" for u in updates[:6]))
print(f"End densities: source {n_s*CM:.3f}, drain {n_d*CM:.3f} x1e12 cm^-2")
print(f"Mid-channel: phi {phi[mid]:.5f} V, V {V[mid]:.5f} V, "
      f"gradual V {V_mid:.5f} V")
print(f"Current: device {current:.3f}, gradual {current_gradual:.3f} uA/um")
for vd, Z, measured, formula in rates:
    print(f"VD {vd} V: Z {Z:.4f}, outer rate measured {measured:.4f}, "
          f"formula {formula:.4f}")
print(f"Largest lateral term over n: {lateral*100:.4f} percent")
print(f"Empty-sheet decay length: expansion {np.sqrt(A/C):.3f} nm, "
      f"full slab {1/decay:.3f} nm")
print(f"Peak driving field {field/1e6:.5f} MV/cm; drift velocity "
      f"{mobility*field:.3g} cm/s")
print(f"Drift over rough saturation velocity {v_sat:.0e} cm/s: "
      f"{mobility*field/v_sat:.3f}")
print(f"Channel resistance {R_channel:.0f} ohm um; two rough contacts "
      f"{2*R_contact:.0f} ohm um")
print(f"Contact over channel resistance: {2*R_contact/R_channel:.3f}")
print(f"Rough trap density {D_it:.0e} /(eV cm2); trap capacitance over C "
      f"{D_it*1e-14/C:.3f}")
print(f"Rough oxide conductivity {k_ox} W/(m K), interface "
      f"{G_interface/1e6:.0f} MW/(m2 K)")
print(f"Self-heating estimate, heat leaving through one oxide: {heating:.2f} K")
print(f"Rough upper valleys: offset {Q_offset} eV, mass {Q_mass} m0, "
      f"degeneracy {Q_degeneracy}")
print(f"Upper-valley density over main density {Q_share*100:.2f} percent")
print(f"Source-end oxide field {E_ox:.3f} MV/cm")
print(f"Rough tunnel barrier {barrier} eV, mass {m_tunnel} m0; "
      f"log10 transmission {-2*action/np.log(10):.1f}")
print("success")
```

Running it gives:

```
Temperature 300 K; thermal voltage 25.852 mV
Mass 0.5 m0; spin-valley degeneracy 4
Each oxide 10 nm, relative permittivity 16
Sheet 0.65 nm, relative permittivity 15
Channel 500 nm, grid step 1.0 nm
Overdrive VG 1.0 V; drain VD 0.5 V; mobility 50.0 cm2/Vs
Density of states 417.7 x1e12 /(eV cm2)
N = DOS*VT: 10.799 x1e12 cm^-2
Gate capacitance C 2.833 uF/cm2; DOS limit 66.93 uF/cm2
DOS limit over C: 23.62
Stability border: n 0.4671 x1e12 cm^-2, VG -54.21 mV
Uniform solution: phi 34.897 mV, Cq 53.15 uF/cm2
Uniform Cq/C 18.758; damping limit 0.1012
Uniform two-cycle: 1.000 V and -22.622 V
Safe damping factor 0.0406
Steps to 1e-10 V at VG 1.0 V: damped 13, Newton 4
Steps to 1e-10 V at VG -0.2 V: damped 504, Newton 6
Boltzmann predictor error factor: measured 0.4846, formula 0.4846
Device naive growth factor per step 18.070
Mid-channel naive deviations (mV): 0.001, -0.01688, 0.2849, -4.816, 79.07, -1674
Device two-cycle at mid-channel: 1.000 V and -17.646 V
Device Newton steps from wild start: 7
Gummel passes to 1e-10 V: 10
Gummel updates of V (V): 4.16e-02, 2.12e-03, 3.82e-04, 2.80e-05, 4.12e-06, 3.64e-07
End densities: source 17.067, drain 8.741 x1e12 cm^-2
Mid-channel: phi 0.23433 V, V 0.21060 V, gradual V 0.21059 V
Current: device 103.267, gradual 103.260 uA/um
VD 0.5 V: Z 0.6691, outer rate measured 0.1068, formula 0.1059
VD 0.8 V: Z 1.4723, outer rate measured 0.2359, formula 0.2281
Largest lateral term over n: 0.0244 percent
Empty-sheet decay length: expansion 6.032 nm, full slab 6.560 nm
Peak driving field 0.01473 MV/cm; drift velocity 7.36e+05 cm/s
Drift over rough saturation velocity 3e+06 cm/s: 0.245
Channel resistance 4842 ohm um; two rough contacts 1000 ohm um
Contact over channel resistance: 0.207
Rough trap density 3e+12 /(eV cm2); trap capacitance over C 0.170
Rough oxide conductivity 1.0 W/(m K), interface 15 MW/(m2 K)
Self-heating estimate, heat leaving through one oxide: 7.92 K
Rough upper valleys: offset 0.15 eV, mass 0.6 m0, degeneracy 6
Upper-valley density over main density 1.32 percent
Source-end oxide field 0.965 MV/cm
Rough tunnel barrier 2.0 eV, mass 0.2 m0; log10 transmission -24.4
success
```
